# How much a field speeds up oxygen hopping in magneto-ionic gating

## The problem

In magneto-ionic gating, a voltage moves ions, here those of oxygen, towards or away from a magnetic metal and so changes its magnetism. Consider one step of that motion. An oxygen ion of charge $q=-2e$ sits in a potential well of an oxide. The neighbouring site, a distance $a=0.3$ nm away along the field line, is empty. The field acting on the ion has magnitude $E=0.5$ V/nm and the temperature is $T=300$ K.

By what factor does the field multiply the rate of forward hops, compared with the same ion at the same temperature without a field?

"Forward" means along the electric force. Since the ion is negative, this is against the field vector. Let $x$ run along the force, whose magnitude is

$$F=|q|E=2\times0.5=1.0\ \text{eV/nm}.$$

The hops are taken to be thermally activated and independent. Without the field, the energy landscape is symmetric about each well and each saddle, so the saddle lies midway between the two sites.

## A tempting solution

The force does work on the ion as it moves from one site to the next:

$$Fa=1.0\times0.3=0.30\ \text{eV}.$$

This energy is supplied by the field, so the ion needs that much less from thermal motion. The thermal energy is $k_BT=0.025852$ eV, and the Boltzmann factor for the forward hop therefore grows by

$$\exp\!\left(\frac{Fa}{k_BT}\right)=\exp\!\left(\frac{0.30}{0.025852}\right)\approx1.1\times10^{5}.$$

The field would thus speed up forward hopping about a hundred thousand times.

## Where it fails

The work is calculated correctly, but half of it comes too late. The ion has to wait for a thermal fluctuation that carries it to the top of the barrier. Once there, it can run down the far side without further thermal help. Work done by the field on the way down makes the final site lower in energy, but does not help the ion to reach the top.

The length that matters is therefore the distance from well to saddle, here half the hop. To see this without relying on the picture, we need the rate itself.

## The rate of forward hops

Let $V_0(x)$ be the periodic landscape without the field, with period $a$. A constant force $F$ towards positive $x$ has potential energy $-Fx$, because $-d(-Fx)/dx=F$. The ion thus moves in

$$V(x)=V_0(x)-Fx .$$

Let $x_m$ be the position of the well's minimum and $x_s$ that of the saddle in front of it. Assume that the ion is in thermal equilibrium within its well, and that each forward crossing of the saddle completes a hop. This requires the ion to lose the energy it gains on the way down before it meets the next saddle. In the periodic cosine landscape used below, with $U=1$ eV, the given field and a friction force $-m\gamma v$, practically no ion overshoots the neighbouring site when $\gamma$ is 0.3 times the angular frequency of the well (about 8 % return instead). About a quarter overshoot at 0.1 times that frequency and nearly all at 0.03 times. The probability density at the saddle is then

$$p(x_s)=\frac{e^{-V(x_s)/k_BT}}{\int_{\rm well}e^{-V(x)/k_BT}\,dx}.$$

The forward flux is this density times the thermal average of the velocity $v$, with only positive velocities contributing. For an ion of mass $m$,

$$\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}\,dv
=\sqrt{\frac{m}{2\pi k_BT}}\;\frac{k_BT}{m}
=\sqrt{\frac{k_BT}{2\pi m}} .$$

The hopping rate is the product,

$$k=\sqrt{\frac{k_BT}{2\pi m}}\;
\frac{e^{-V(x_s)/k_BT}}{\int_{\rm well}e^{-V(x)/k_BT}\,dx}.$$

When the barrier is many times $k_BT$, the integral comes mostly from the bottom of the well, where $V\approx V(x_m)+\tfrac12m\omega^2(x-x_m)^2$. The Gaussian integral gives

$$\int_{\rm well}e^{-V/k_BT}dx\approx e^{-V(x_m)/k_BT}\sqrt{\frac{2\pi k_BT}{m\omega^2}} .$$

On insertion, the factors of $k_BT$ and $m$ in the prefactor cancel:

$$k\approx\sqrt{\frac{k_BT}{2\pi m}}\sqrt{\frac{m\omega^2}{2\pi k_BT}}\;e^{-U_b/k_BT}
=\frac{\omega}{2\pi}\,e^{-U_b/k_BT},
\qquad U_b=V(x_s)-V(x_m).$$

The rate contains the energy of the well and of the saddle. The energy of the final site does not appear.

## How the field changes the barrier

Written out, the barrier is

$$U_b(F)=V_0(x_s)-V_0(x_m)-F\,(x_s-x_m).$$

Both $x_s$ and $x_m$ may shift with the force, so its derivative has several terms:

$$\frac{dU_b}{dF}=\left[V_0'(x_s)-F\right]\frac{dx_s}{dF}-\left[V_0'(x_m)-F\right]\frac{dx_m}{dF}-(x_s-x_m).$$

Well and saddle are stationary points of $V$, so $V_0'(x)-F=0$ at both. The two brackets vanish and

$$\frac{dU_b}{dF}=-(x_s-x_m).$$

The barrier falls at a rate given by the distance from well to saddle. At zero field this distance is $a/2$. If the landscape is stiff enough for both positions to stay in place, the slope remains constant, and with $U$ the barrier at zero field

$$U_b=U-\frac{Fa}{2}.$$

In the same approximation $\omega$ does not change. The ratio of the rates with and without field is then

$$A=\frac{(\omega/2\pi)\,e^{-(U-Fa/2)/k_BT}}{(\omega/2\pi)\,e^{-U/k_BT}}
=\exp\!\left(\frac{|q|Ea}{2k_BT}\right).$$

The unknown barrier and the attempt frequency have cancelled. With the given values,

$$\frac{Fa}{2}=0.15\ \text{eV},\qquad
\frac{0.15}{0.025852}=5.80,\qquad
A=e^{5.80}\approx 330 .$$

**Forward hopping is accelerated roughly 330-fold.**

## What the tempting solution calculated

The number $1.1\times10^5$ does have a meaning. In the periodic landscape, a backward hop from the same well passes over the saddle at $x_s-a$. Since $V_0$ is periodic,

$$V(x_s-a)=V_0(x_s)-F(x_s-a)=V(x_s)+Fa .$$

The backward saddle is higher by $Fa$, while the well integral is common to both directions. Hence

$$\frac{k_{\rm forward}}{k_{\rm backward}}=\exp\!\left(\frac{Fa}{k_BT}\right)\approx1.1\times10^5 .$$

The full hop length belongs to this comparison of two directions in the same field. The equality is exact for the equilibrium fluxes over the two saddles of a periodic landscape. If the site behind the ion is occupied, the backward hop is the return from the new site, and the two wells need not have the same integral: for a double well $U[(2x/a)^2-1]^2$, with $x$ measured from the midpoint and $U=1$ eV, the ratio is $1.03\times10^5$ instead of $1.10\times10^5$, and the forward acceleration is about 270. With fixed positions, the forward rate rises by a factor of 331 and the backward rate falls by the same factor; the ratio is $331^2\approx1.1\times10^5$.

This also gives the weak-field limit. If $k_0$ is the one-way rate without field and $s=Fa/2k_BT$, the net forward rate with fixed positions is

$$k_{\rm forward}-k_{\rm backward}=k_0\left(e^{s}-e^{-s}\right)=2k_0\sinh s .$$

For $s\ll1$ this becomes $2k_0s=k_0Fa/k_BT$, a drift proportional to the field. The crossover $s=1$ lies at $E=0.5/5.80\approx0.086$ V/nm. The field in the problem is nearly six times larger, so the response is exponential and backward hops are negligible.

## When well and saddle move

A smooth landscape of finite height is not perfectly stiff. To find the size of the effect, take

$$V_0(x)=\frac U2\left(1-\cos\frac{2\pi x}{a}\right).$$

The stationary points of $V_0-Fx$ obey

$$\frac{\pi U}{a}\sin\frac{2\pi x}{a}=F
\quad\Longrightarrow\quad
\sin\frac{2\pi x}{a}=f,\qquad f=\frac{Fa}{\pi U}.$$

For $f<1$ the well is at $x_m=(a/2\pi)\arcsin f$ and the saddle at $x_s=a/2-x_m$. The force has moved them towards each other, and their distance is

$$x_s-x_m=\frac a2-\frac a\pi\arcsin f .$$

The cosine equals $+\sqrt{1-f^2}$ at the well and $-\sqrt{1-f^2}$ at the saddle, so $V_0(x_s)-V_0(x_m)=U\sqrt{1-f^2}$. Subtracting $F(x_s-x_m)$ and using $Fa/\pi=Uf$ gives

$$U_b=U\left[\sqrt{1-f^2}+f\arcsin f\right]-\frac{Fa}{2}.$$

For small $f$, the square root is $1-f^2/2$ and $f\arcsin f$ is $f^2$, to second order. The bracket is therefore $1+f^2/2$, and

$$U_b\approx U-\frac{Fa}{2}+\frac{(Fa)^2}{2\pi^2U}.$$

The correction is positive: as well and saddle approach each other, the force has less distance over which to help. The well also becomes slightly softer. Its curvature is proportional to $\cos(2\pi x_m/a)=\sqrt{1-f^2}$, so $\omega$ is multiplied by $(1-f^2)^{1/4}$.

Take $U=1$ eV. Then $f=0.30/\pi=0.0955$, and the barrier correction is

$$\frac{0.30^2}{2\pi^2\times1}=0.00456\ \text{eV}.$$

This reduces the acceleration by a factor $\exp(-0.00456/0.025852)\approx0.84$, while the change in $\omega$ takes off another 0.2 %. Evaluating the full flux expression numerically gives an acceleration of 277, about 16 % below the stiff result. The same calculation gives 230 for $U=0.5$ eV, 303 for 2 eV and 330.5 for an artificially high 100 eV. The stiff result is thus approached from below as the barrier grows.

In the opposite direction, the stiff formula fails once the correction $(Fa)^2/2\pi^2U$ is no longer small compared with $k_BT$, which happens long before $f$ approaches 1. For $U=0.3$ eV, where $f=0.32$ and the barrier in the field is still about $6\,k_BT$, the acceleration is 177, little more than half the stiff value. At $f=1$ the barrier vanishes, and the picture of rare thermal hops breaks down earlier, once $U_b$ is no longer large compared with $k_BT$.

## When the saddle is not midway

The slope $-(x_s-x_m)$ did not require symmetry. Adding $-0.04\,U\sin(4\pi x/a)$ to the landscape moves the zero-field saddle to a distance $0.451a$ from the well. With positions held fixed, the acceleration becomes

$$\exp\!\left(\frac{0.451\,Fa}{k_BT}\right)\approx188 .$$

With $U=1$ eV, which now means a zero-field barrier of 1.01 eV, and the motion of well and saddle included, it is 163. The forward/backward ratio keeps its full exponent $Fa/k_BT$, because its derivation used the periodicity of $V_0$ and not its symmetry. What the forward hop loses in field dependence, the backward hop gains.

## From a ratio to waiting times

The acceleration says nothing about how fast the ion moves in absolute terms. For this we need the barrier and the attempt frequency. The curvature of the cosine well at zero field is $m\omega^2=2\pi^2U/a^2$, which for oxygen and $U=1$ eV gives $\omega/2\pi=5.8\times10^{12}$ Hz. The flux expression then yields a forward rate of $9.1\times10^{-5}$ s$^{-1}$ without field, or a mean waiting time of $1.1\times10^4$ s, about three hours.

With the field, the stiff formula reduces this to 33 s, and the smooth landscape to 40 s. These are times for a single hop. Switching a device requires many ions and usually many hops, so they are not switching times.

A barrier of 2 eV leads to a similar acceleration but a very different outcome. The waiting time falls from $1.5\times10^{13}$ to $5\times10^{10}$ years, and the ion remains frozen in place. A large acceleration is useful only if the rate it multiplies is not hopelessly small.

Temperature enters both factors. At 350 K, the stiff formula gives an acceleration of only 145, since the same 0.15 eV is compared with a larger $k_BT$. Yet the zero-field rate itself rises steeply with temperature: for $U=1$ eV, heating from 300 to 310 K multiplies it by 3.5. Heating to 351 K without any field would give the same forward rate as the field does at 300 K in the smooth landscape. Heating alone speeds up both directions equally and gives no net drift, but in the field a rise of about 6 K already doubles the forward rate. An experiment that attributes faster motion to the field must therefore control the temperature of the film.

Quantum motion of the ion matters little here. Using harmonic levels in the well and transmission through a parabolic barrier raises the zero-field rate by 7 %. In the cosine landscape the acceleration changes by only about 0.03 %, because there the field alters the frequencies on which this factor depends by only 0.2 %. In the skewed landscape and in the double well the well frequency shifts more, by about 1.6 % and 3 %.

## Comparison with a real oxide

The numbers can be set beside a defective MgO film on a magnetic metal. With a lattice constant of roughly 0.42 nm, neighbouring oxygen sites in MgO are 0.297 nm apart, close to the assumed hop. These hops run along the face diagonals of the cubic cell, however, and only the part of a hop that lies along the field enters the exponent. For a field along a cube axis, the normal of a (001) film, this part is 0.21 nm, and the stiff result drops from about 330 to $\exp(0.105/0.025852)\approx58$. The 1 eV barrier is a rough assumption for easy paths at defects; it is low for a hop into an oxygen vacancy without trapped electrons in otherwise perfect MgO, where roughly 2 eV is more suitable. The field corresponds to 5 MV/cm. If this were also the mean field in the film, it would be half of a rough breakdown field of 10 MV/cm, so it is not small compared with what the film can withstand.

Real films break the assumption of one well-defined force and path. The field at the ion need not equal voltage divided by thickness, and the charge carried by a hop need not be $2e$, for instance when the vacancy holds trapped electrons. Because these quantities stand in the exponent, a reduction of either by 10 % lowers the stiff result from 331 to 185. A spread of sites would give a spread of accelerations, so the figure of 330 is an estimate for the stated charge, field and geometry.

Electrons can also respond to the field. For a rough electron barrier of 3 eV and an effective mass of $0.4\,m_e$, the field produces a triangular barrier 6 nm wide. In a film thicker than this, the semiclassical tunnelling probability per attempt is about $3\times10^{-20}$, with image-force lowering neglected. The number depends steeply on these assumptions: a barrier 0.5 eV lower or higher would give about $10^{-15}$ or $3\times10^{-25}$, a barrier of 1 eV about $2\times10^{-4}$, and a film only 2 nm thick with the 3 eV barrier about $10^{-9}$. A mass of $0.3\,m_e$ or $0.5\,m_e$ moves the thick-film value to about $10^{-17}$ or $2\times10^{-22}$. A two-band dispersion with a rough gap of 7.8 eV in place of the parabolic band gives about $10^{-17}$ for the thick film and $5\times10^{-8}$ for the 2 nm film. A small probability does not mean a negligible current. A semiclassical estimate gives of order $10^{-8}$ A/m$^2$ or less for the thick film with the 3 eV barrier, but several $10^{3}$ A/m$^2$ for the 2 nm film, far above the 0.09 A/m$^2$ of a full oxygen layer hopping once in 40 s. For a 1 eV barrier, or a 1 nm film with the 3 eV barrier, it gives about $10^{8}$ A/m$^2$ and a dissipated power of order $10^{8}$ W/m$^2$. Direct tunnelling can then heat the film and speed up the ions in the way described above, and so can leakage through defects, which these estimates do not cover.

## Table of computed values

```
Ion charge magnitude: 2 e
Hop length: 0.30 nm
Rough MgO lattice constant: 0.42 nm
MgO oxygen-oxygen spacing: 0.297 nm
Local field: 0.50 V/nm
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Force on ion: 1.00 eV/nm
Energy drop over full hop: 0.300 eV
Barrier lowering over half hop: 0.150 eV
Exponent lowering/kT: 5.8023
Simple forward acceleration: 331.0
Forward/backward rate ratio: 1.096e+05
Assumed zero-field barrier: 1.00 eV
Attempt frequency: 5.788e+12 Hz
Zero-field one-way rate: 9.129e-05 1/s
Zero-field waiting time: 1.095e+04 s
Waiting time, simple acceleration: 33.1 s
Waiting time, smooth landscape: 39.6 s
Tilt parameter f: 0.0955
Barrier correction, leading formula: 0.00456 eV
Barrier correction, numerical: 0.00456 eV
Smooth-landscape acceleration, U=0.5 eV: 229.9
Smooth-landscape acceleration, U=1.0 eV: 276.8
Smooth-landscape acceleration, U=2.0 eV: 302.9
Stiff-landscape acceleration, U=100 eV: 330.5
Waiting time, U=2 eV, no field: 1.54e+13 years
Waiting time, U=2 eV, with field: 5.09e+10 years
Skewed case, saddle distance/hop: 0.451
Skewed case, simple acceleration: 188.0
Skewed case, smooth acceleration: 162.7
Acceleration, charge or field 10% less: 185.3
Simple acceleration at 350 K: 144.5
Zero-field rate gain from 10 K heating: 3.48
Temperature mimicking the field: 351.0 K
Quantum factor on zero-field rate: 1.0741
Quantum change of acceleration: -0.033 %
Local field in film units: 5.0 MV/cm
Rough MgO film breakdown field: 10 MV/cm
Local field/breakdown field: 0.50
Rough electron barrier: 3.0 eV
Rough electron mass: 0.4 m_e
Electron tunnelling width: 6.0 nm
Electron tunnelling exponent: 44.90
Electron tunnelling probability: 3.17e-20
```
